# Terminal ratio for zero net crossing in a ternary diffusion couple: a numerical check

```python
"""Ternary diffusion couple with constant diffusivity matrix D.
Result under test: component 1 has no net transfer through the initial
contact plane x = 0 when
    delta1/delta2 = -D12 / (D11 + sqrt(det D)),
where delta = c(+infinity) - c(-infinity) for components 1 and 2.
Example: component 1 = Cr, component 2 = Al, solvent = Ni.
Internal units: micrometre, second, atomic percent.
The diffusivities and the strengths of neglected effects are rough inputs.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad
from scipy.linalg import sqrtm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfc

CM2_TO_UM2 = 1.0e8
D_cm2 = np.array([[1.0, 0.6], [0.5, 2.0]]) * 1e-10
D = D_cm2 * CM2_TO_UM2
mean = np.array([10.0, 6.0])
delta_al = 6.0
hours = 100.0
time = hours * 3600.0
half_thickness = 1000.0
temperature = 1473.0


def critical_ratio(matrix):
    return -matrix[0, 1] / (matrix[0, 0] + np.sqrt(np.linalg.det(matrix)))


def root_formula(matrix):
    s = np.sqrt(np.linalg.det(matrix))
    return (matrix + s * np.eye(2)) / np.sqrt(np.trace(matrix) + 2 * s)


def terminal_difference(ratio):
    return np.array([ratio * delta_al, delta_al])


def finite_volume(coefficients, delta, largest, cells=400):
    """Conservative explicit solution; returns x, c and amounts crossing x=0."""
    dx = 2 * half_thickness / cells
    x = -half_thickness + dx * (np.arange(cells) + 0.5)
    c = mean[:, None] + 0.5 * delta[:, None] * np.sign(x)
    steps = int(np.ceil(time * largest / (0.2 * dx**2)))
    dt = time / steps
    crossed = np.zeros(2)
    for _ in range(steps):
        slope = np.diff(c, axis=1) / dx
        local = coefficients(0.5 * (c[:, 1:] + c[:, :-1]) - mean[:, None])
        flux = -(local[:, 0] * slope[0] + local[:, 1] * slope[1])
        crossed += dt * flux[:, cells // 2 - 1]
        c[:, 1:-1] -= dt / dx * np.diff(flux, axis=1)
        c[:, 0] -= dt / dx * flux[:, 0]
        c[:, -1] += dt / dx * flux[:, -1]
    return x, c, crossed


def constant_run(matrix, delta):
    return finite_volume(lambda u: matrix[:, :, None], delta,
                         np.linalg.norm(matrix, 2))


eigenvalues, modes = np.linalg.eig(D)


def profile(x, delta, t=time):
    x = np.atleast_1d(np.asarray(x, dtype=float))
    weights = np.linalg.solve(modes, delta)
    shape = erf(x[None, :] / (2 * np.sqrt(eigenvalues[:, None] * t)))
    return mean[:, None] + 0.5 * modes @ (weights[:, None] * shape)


def slope_of_profile(x, delta, t=time):
    h = 1e-3 * np.sqrt(D[0, 0] * t)
    x = np.atleast_1d(np.asarray(x, dtype=float))
    return (profile(x + h, delta, t) - profile(x - h, delta, t)) / (2 * h)


def flux_of_profile(x, delta, t=time):
    return -D @ slope_of_profile(x, delta, t)


# Matrix square root: symbolic identity and numerical comparison.
a, b, c_, d = sp.symbols("a b c d", positive=True)
symbolic = sp.Matrix([[a, b], [c_, d]])
s_sym = sp.sqrt(symbolic.det())
identity = ((symbolic + s_sym * sp.eye(2))**2
            - (symbolic.trace() + 2 * s_sym) * symbolic)
assert all(sp.simplify(sp.expand(entry)) == 0 for entry in identity)
assert np.allclose(root_formula(D), sqrtm(D), rtol=1e-10)

# Critical couple: count the transfer from the conservation law.
ratio = critical_ratio(D)
delta = terminal_difference(ratio)
x_grid, c_grid, crossed = constant_run(D, delta)
assert abs(crossed[0] / crossed[1]) < 1e-3  # grid error of order dx^2/(D t)
assert np.max(np.abs(c_grid - profile(x_grid, delta))) < 0.02
amount = -np.sqrt(time / np.pi) * root_formula(D) @ delta
assert abs(crossed[1] / amount[1] - 1) < 5e-3

# Repeated eigenvalue, complex eigenvalues, and negative D11.
for special in ([[2.0, 1.0], [-0.25, 1.0]], [[1.0, 1.0], [-0.5, 1.0]],
                [[-0.2, 1.0], [-1.5, 2.0]]):
    special = np.array(special) * 1e-2
    transfer = constant_run(
        special, terminal_difference(critical_ratio(special)))[2]
    assert abs(transfer[0] / transfer[1]) < 1e-3

# The flux of component 1 at the plane vanishes at every time; the ratio of
# the local slopes there differs from the terminal ratio.
for t in (0.01 * time, 0.3 * time, time):
    plane_flux = flux_of_profile(0.0, delta, t)[:, 0]
    closed_flux = -root_formula(D) @ delta / np.sqrt(4 * np.pi * t)
    assert abs(plane_flux[0] / plane_flux[1]) < 1e-5
    assert abs(plane_flux[1] / closed_flux[1] - 1) < 1e-5
plane_slope = slope_of_profile(0.0, delta)[:, 0]
slope_ratio = plane_slope[0] / plane_slope[1]
naive_ratio = -D[0, 1] / D[0, 0]
assert abs(slope_ratio / naive_ratio - 1) < 1e-4

# Couples on either side of the critical ratio.
naive_delta = terminal_difference(naive_ratio)
naive_crossed = constant_run(D, naive_delta)[2]
naive_amount = -np.sqrt(time / np.pi) * root_formula(D) @ naive_delta
assert np.allclose(naive_crossed, naive_amount, rtol=1e-2)
small_delta = terminal_difference(0.5 * ratio)
small_crossed = constant_run(D, small_delta)[2]
assert small_crossed[0] * small_delta[0] > 0
assert naive_crossed[0] * naive_delta[0] < 0
opposite_delta = terminal_difference(-0.5 * ratio)
assert constant_run(D, opposite_delta)[2][0] * opposite_delta[0] < 0

# Extremum and uphill core of component 1.
slow, fast = np.sort(eigenvalues)
width_factor = 4 * time / (1 / slow - 1 / fast)
x_extremum = np.sqrt(width_factor * np.log(fast / slow))
found = minimize_scalar(lambda x: profile(x, delta)[0, 0],
                        bounds=(1.0, 500.0), method="bounded",
                        options={"xatol": 1e-6})
assert abs(found.x / x_extremum - 1) < 1e-4
inside = np.linspace(0.1, 0.95, 30) * x_extremum
outside = np.linspace(1.05, 2.5, 30) * x_extremum
for side in (-1, 1):
    for points, sign in ((inside, 1), (outside, -1)):
        product = (flux_of_profile(side * points, delta)[0]
                   * slope_of_profile(side * points, delta)[0])
        assert np.all(sign * product > 0)
    both = np.concatenate((inside, outside))
    assert np.all(flux_of_profile(side * both, delta)[0] * delta[0] > 0)

# Content of one half is conserved although component 1 is redistributed.
right_end = mean + delta / 2
left_end = mean - delta / 2


def excess(x):
    return profile(x, delta)[0, 0] - right_end[0]


x_equal = brentq(excess, 1e-6, x_extremum)
gained = quad(excess, 0, x_equal, epsabs=1e-8)[0]
lost = quad(excess, x_equal, half_thickness, epsabs=1e-8, limit=200)[0]
assert gained > 0 and abs(gained + lost) < 1e-5 * gained

# Pair of zero-flux planes at ratio -D12/D11, none at half the critical ratio.
part_fast = ((D[0, 0] - slow) * naive_delta[0]
             + D[0, 1] * naive_delta[1]) / (fast - slow)
part_slow = naive_delta[0] - part_fast
rho = -part_slow * np.sqrt(slow) / (part_fast * np.sqrt(fast))
x_zero = np.sqrt(width_factor * np.log(rho))
for side in (-1, 1):
    root = brentq(lambda x: flux_of_profile(side * x, naive_delta)[0, 0],
                  1.0, 400.0)
    assert abs(root / x_zero - 1) < 1e-4
small_flux = flux_of_profile(np.linspace(-350, 350, 201), small_delta)[0]
assert np.all(small_flux * small_delta[0] > 0)


# Composition-dependent D: cross terms vanish with their own component,
# and a common factor doubles for each doubling_step of added Al.
doubling_step = 10.0


def varying(u, strength):
    one = np.ones_like(u[0])
    scale = 2.0**(strength * u[1] / doubling_step)
    return scale * np.array([
        [D[0, 0] * one, D[0, 1] * (1 + strength * u[0] / mean[0])],
        [D[1, 0] * (1 + strength * u[1] / mean[1]), D[1, 1] * one]])


def leak(strength):
    moved = finite_volume(lambda u: varying(u, strength), delta,
                          1.5 * np.linalg.norm(D, 2))[2]
    return moved[0] / moved[1]


leak_zero = leak(0.0)
leak_quarter = leak(0.25) - leak_zero
leak_half = leak(0.5) - leak_zero
leak_full = leak(1.0) - leak_zero
assert abs(leak_quarter) < 0.35 * abs(leak_half)  # linear law would give 0.5
ratio_left = critical_ratio(varying(-delta / 2, 1.0))
ratio_right = critical_ratio(varying(delta / 2, 1.0))

# Other neglected effects, from rough assumed strengths.
volume_mismatch = 0.15
volume_leak = mean[0] / 100 * volume_mismatch
drift_fraction = 0.5
marker_leak = mean[0] / 100 * drift_fraction
marker_shift = drift_fraction * abs(amount[1]) / 100
end_effect = erfc(half_thickness / (2 * np.sqrt(fast * time)))
energy_gap = 0.2
other_temperature = 1373.0
row_factor = np.exp(-energy_gap * charge / boltzmann
                    * (1 / other_temperature - 1 / temperature))
ratio_cooler = critical_ratio(np.diag([1.0, row_factor]) @ D)

print("Component 1 = Cr, component 2 = Al, solvent = Ni; rough inputs")
print(f"Temperature: {temperature:.0f} K")
print(f"Anneal time: {hours:.0f} h")
for i in range(2):
    for j in range(2):
        print(f"D{i+1}{j+1}: {D_cm2[i, j]:.2e} cm2/s")
print(f"sqrt(det D): {np.sqrt(np.linalg.det(D_cm2)):.4e} cm2/s")
print(f"Larger eigenvalue: {fast / CM2_TO_UM2:.4e} cm2/s")
print(f"Smaller eigenvalue: {slow / CM2_TO_UM2:.4e} cm2/s")
print(f"Critical terminal ratio dCr/dAl: {ratio:.4f}")
print(f"Ratio -D12/D11: {naive_ratio:.4f}")
print(f"Local slope ratio at plane, critical couple: {slope_ratio:.4f}")
print(f"Terminal differences Cr, Al: {delta[0]:.3f}, {delta[1]:.3f} at.%")
print(f"Left end Cr, Al: {left_end[0]:.3f}, {left_end[1]:.3f} at.%")
print(f"Right end Cr, Al: {right_end[0]:.3f}, {right_end[1]:.3f} at.%")
print(f"Al crossed to the right, formula: {amount[1]:.2f} at.% um")
print(f"Al crossed to the right, grid: {crossed[1]:.2f} at.% um")
print(f"Cr crossed to the right, grid: {crossed[0]:.4f} at.% um")
print(f"Cr extremum distance from plane: {x_extremum:.1f} um")
print(f"Cr minimum on right: {profile(x_extremum, delta)[0, 0]:.4f} at.%")
print(f"Cr equals right end value at: {x_equal:.1f} um")
print(f"Cr moved inside each half: {gained:.3f} at.% um")
print(f"Cr difference for ratio -D12/D11: {naive_delta[0]:.3f} at.%")
print(f"Cr crossed for that couple, formula: {naive_amount[0]:.2f} at.% um")
print(f"Cr crossed for that couple, grid: {naive_crossed[0]:.2f} at.% um")
print(f"rho for that couple: {rho:.4f}")
print(f"Its zero-flux planes at +/-: {x_zero:.1f} um")
print(f"Half ratio: Cr crossed, grid: {small_crossed[0]:.2f} at.% um")
print(f"Assumed Al increase that doubles common factor of D: {doubling_step:.0f} at.%")
print(f"Variable D, this form only: change of Cr/Al transfer: {100 * leak_full:.4f} %")
print(f"Same, half strength: {100 * leak_half:.4f} %")
print(f"Same, quarter strength: {100 * leak_quarter:.4f} %")
print(f"Critical ratio from D at left end: {ratio_left:.4f}")
print(f"Critical ratio from D at right end: {ratio_right:.4f}")
print(f"Assumed relative Al-Ni partial volume mismatch: {volume_mismatch:.2f}")
print(f"Volume effect, size of Cr/Al transfer: {100 * volume_leak:.2f} %")
print(f"Assumed marker drift per Al flux: {drift_fraction:.2f}")
print(f"Cr/Al transfer through marker plane: {100 * marker_leak:.2f} %")
print(f"Marker displacement, size: {marker_shift:.2f} um")
print(f"Half thickness: {half_thickness:.0f} um")
print(f"Finite thickness, erfc at outer face: {end_effect:.1e}")
print(f"Assumed activation energy gap, Al row minus Cr row: {energy_gap} eV")
print(f"Critical ratio at {other_temperature:.0f} K: {ratio_cooler:.4f}")
print("OK")
```

It prints:

```
Component 1 = Cr, component 2 = Al, solvent = Ni; rough inputs
Temperature: 1473 K
Anneal time: 100 h
D11: 1.00e-10 cm2/s
D12: 6.00e-11 cm2/s
D21: 5.00e-11 cm2/s
D22: 2.00e-10 cm2/s
sqrt(det D): 1.3038e-10 cm2/s
Larger eigenvalue: 2.2416e-10 cm2/s
Smaller eigenvalue: 7.5838e-11 cm2/s
Critical terminal ratio dCr/dAl: -0.2604
Ratio -D12/D11: -0.6000
Local slope ratio at plane, critical couple: -0.6000
Terminal differences Cr, Al: -1.563, 6.000 at.%
Left end Cr, Al: 10.781, 3.000 at.%
Right end Cr, Al: 9.219, 9.000 at.%
Al crossed to the right, formula: -272.20 at.% um
Al crossed to the right, grid: -272.15 at.% um
Cr crossed to the right, grid: -0.0417 at.% um
Cr extremum distance from plane: 133.7 um
Cr minimum on right: 9.0323 at.%
Cr equals right end value at: 71.4 um
Cr moved inside each half: 24.985 at.% um
Cr difference for ratio -D12/D11: -3.600 at.%
Cr crossed for that couple, formula: 67.10 at.% um
Cr crossed for that couple, grid: 67.03 at.% um
rho for that couple: 1.7192
Its zero-flux planes at +/-: 94.6 um
Half ratio: Cr crossed, grid: -25.76 at.% um
Assumed Al increase that doubles common factor of D: 10 at.%
Variable D, this form only: change of Cr/Al transfer: -0.0561 %
Same, half strength: -0.0140 %
Same, quarter strength: -0.0035 %
Critical ratio from D at left end: -0.2746
Critical ratio from D at right end: -0.2448
Assumed relative Al-Ni partial volume mismatch: 0.15
Volume effect, size of Cr/Al transfer: 1.50 %
Assumed marker drift per Al flux: 0.50
Cr/Al transfer through marker plane: 5.00 %
Marker displacement, size: 1.36 um
Half thickness: 1000 um
Finite thickness, erfc at outer face: 3.5e-15
Assumed activation energy gap, Al row minus Cr row: 0.2 eV
Critical ratio at 1373 K: -0.2689
OK
```
